Dear colleague,

Stretch the H$_2$ bond in its singlet state, and the adiabatic connection becomes a curve that drops at once and then stays flat. The problems below derive this curve and its exchange-correlation hole. I use atomic units: lengths in bohr, energies in hartree. The clamped nuclei A and B are a distance $R$ apart, and the density is taken as the sum of two hydrogen 1s densities,
\begin{equation}
n=n_A+n_B,\qquad n_{1s}(r)=\frac{e^{-2r}}{\pi}.
\end{equation}

\section*{Problem 1. From coupling strength to energy}
Let $\Psi_\lambda$ minimise $\langle T+\lambda V_{ee}\rangle$ among singlet states of density $n$. Express the exchange-correlation energy through $\langle V_{ee}\rangle_\lambda$.

\textbf{Solution.} Assume that the minimisers exist, vary smoothly with $\lambda$, and reduce at $\lambda=0$ to the doubly occupied Kohn--Sham orbital. Call the minimum $F_\lambda$. The constraints do not depend on $\lambda$, so a first-order change of $\Psi_\lambda$ leaves $F_\lambda$ unchanged, and $dF_\lambda/d\lambda=\langle V_{ee}\rangle_\lambda$. With $F_0=T_s$, the Hartree energy $U=\frac12\iint n(\mathbf r)n(\mathbf r')/|\mathbf r-\mathbf r'|$ and $E_{xc}=F_1-T_s-U$,
\begin{equation}
E_{xc}=\int_0^1 W_\lambda\,d\lambda,\qquad W_\lambda=\langle V_{ee}\rangle_\lambda-U .
\end{equation}
Exchange is $E_x=W_0$, and correlation is $E_c=E_{xc}-W_0$. Since also $E_{xc}=T_c+W_1$, where $T_c=\langle T\rangle_1-T_s$, we have
\begin{equation}
T_c=E_c-(W_1-W_0).
\end{equation}

\section*{Problem 2. The starting point of the curve}
Find $W_0$ for the density above.

\textbf{Solution.} Both electrons occupy $\varphi_g=\sqrt{n/2}$. Hence $\langle V_{ee}\rangle_0=\iint \varphi_g^2\varphi_g^2/|\mathbf r-\mathbf r'|=U/2$ and $W_0=-U/2$.

A 1s density has the electrostatic potential $v(r)=[1-(1+r)e^{-2r}]/r$. Its repulsion with a second 1s density at distance $R$ is
\begin{align}
J(R)&=\frac{2\pi}{R}\int_0^\infty r\,n_{1s}(r)\int_{|R-r|}^{R+r}x\,v(x)\,dx\,dr\\
&=\frac1R-e^{-2R}\left(\frac1R+\frac{11}{8}+\frac{3R}{4}+\frac{R^2}{6}\right).
\end{align}
The limit $R\to0$ gives the on-site repulsion $J_0=5/8$. Each atom contributes $J_0/2$ to $U$ and the pair contributes $J(R)$, so $U=J_0+J(R)$ and
\begin{equation}
W_0=E_x=-\frac{J_0+J(R)}{2}\;\longrightarrow\;-\frac5{16}-\frac1{2R}
\end{equation}
at large $R$, up to terms of order $R^2e^{-2R}$.

\section*{Problem 3. The whole curve in a two-site model}
Give each atom one site orbital with density $n_A$ or $n_B$, and set products of different site orbitals to zero in all repulsion integrals. Let $T$ be represented by a hopping element $-\Delta/2$, independent of $\lambda$, so that $\Delta$ is the bonding--antibonding gap. The fixed density now means one electron per site. Find $W_\lambda$.

\textbf{Solution.} Define
\begin{equation}
M=\frac{J_0+J(R)}2,\qquad K=\frac{J_0-J(R)}2>0 .
\end{equation}
The even singlets are spanned by $|D\rangle=(|AA\rangle+|BB\rangle)/\sqrt2$ and $|C\rangle=(|AB\rangle+|BA\rangle)/\sqrt2$, coupled by $-\Delta$. Write
\begin{equation}
|\Psi\rangle=\sqrt{\tfrac{1-\sigma}{2}}\,|D\rangle+\sqrt{\tfrac{1+\sigma}{2}}\,|C\rangle .
\end{equation}
Its energy is
\begin{equation}
\langle T+\lambda V_{ee}\rangle=\lambda(M-\sigma K)-\Delta\sqrt{1-\sigma^2}.
\end{equation}
Setting the derivative with respect to $\sigma$ to zero gives
\begin{equation}
\sigma_\lambda=\frac{\lambda K}{\sqrt{\Delta^2+\lambda^2K^2}},
\end{equation}
with minimum energy $\lambda M-\sqrt{\Delta^2+\lambda^2K^2}$. The remaining, odd singlet has energy $\lambda J_0$ and lies higher. The minimiser has one electron per site, as required. Subtracting $U=2M$ from $\langle V_{ee}\rangle_\lambda=M-\sigma_\lambda K$,
\begin{equation}
W_\lambda=-M-\sigma_\lambda K .
\end{equation}
Two consequences follow:
\begin{equation}
\left.\frac{dW_\lambda}{d\lambda}\right|_{0}=-\frac{K^2}{\Delta},\qquad
W_\lambda\to-M-K=-\frac58\quad\text{for }\lambda\gg\frac{\Delta}{K}.
\end{equation}
The initial slope diverges as the inverse gap, while the plateau does not depend on $R$.

\section*{Problem 4. Correlation energy and its kinetic part}
Integrate the curve and take $\Delta\to0$.

\textbf{Solution.} Integrating $-\sigma_\lambda K$ from 0 to 1 gives
\begin{equation}
E_c=\Delta-\sqrt{\Delta^2+K^2}.
\end{equation}
Problem 1 then yields
\begin{equation}
T_c=\Delta-\frac{\Delta^2}{\sqrt{\Delta^2+K^2}},\qquad 0\le T_c\le\Delta .
\end{equation}
As the gap closes, $T_c\to0$ and $E_c\to-K$. At large $R$ this is
\begin{equation}
E_c\to-\frac5{16}+\frac1{2R}.
\end{equation}

\section*{Problem 5. Where the hole sits}
Place a reference electron on A. The hole is the conditional density of the other electron minus $n$. Find its weight on each site.

\textbf{Solution.} From the amplitudes in Problem 3, the other electron is on A with probability $(1-\sigma_\lambda)/2$ and on B with probability $(1+\sigma_\lambda)/2$. Subtracting one electron per site,
\begin{equation}
h_\lambda(A,A)=-\frac{1+\sigma_\lambda}2,\qquad h_\lambda(A,B)=-\frac{1-\sigma_\lambda}2 .
\end{equation}
The weights add up to $-1$. At $\lambda=0$ the hole is split equally between the atoms; for $\lambda\gg\Delta/K$ it sits on the atom of the reference electron. Its electrostatic energy reproduces the curve:
\begin{equation}
h_\lambda(A,A)\,J_0+h_\lambda(A,B)\,J(R)=-M-\sigma_\lambda K=W_\lambda .
\end{equation}
The factor $1/2$ for double counting has cancelled against the two equivalent reference sites.

\section*{Problem 6. How small is the gap?}
Bound the Kohn--Sham gap $\Delta=\varepsilon_u-\varepsilon_g$ from the density alone, where $\varepsilon_u$ is the bottom of the spectrum odd in $z$. The $z$ axis runs along the bond, with its origin at the midpoint.

\textbf{Solution.} The orbital $\varphi_g$ satisfies $(-\frac12\nabla^2+v_s)\varphi_g=\varepsilon_g\varphi_g$. Insert the trial orbital $f\varphi_g$ with $f$ odd in $z$. The potential cancels, and integration by parts leaves
\begin{equation}
\Delta\le\frac{\frac12\int\varphi_g^2|\nabla f|^2\,d^3r}{\int\varphi_g^2f^2\,d^3r}.
\end{equation}
Choose $f=\tanh z$. Integrating a 1s density over planes of constant $z$ gives $p(z)=(|z|+\frac12)e^{-2|z|}$. With $P(z)=\frac12[p(z-R/2)+p(z+R/2)]$,
\begin{equation}
\Delta\le\Delta_b=\frac{\frac12\int P(z)\cosh^{-4}z\,dz}{\int P(z)\tanh^2z\,dz}.
\end{equation}
Since $P\le\frac12$ and $P(z)\to0$ at every fixed $z$ as $R\to\infty$, dominated convergence sends the numerator to zero. The denominator tends to 1, so the gap closes.

\section*{Problem 7. The stretched molecule}
Apply the chain to H$_2$ at a separation of 10 bohr, giving the two-site model the Kohn--Sham gap of Problem 6.

\textbf{Solution.} The curve starts at $W_0=E_x$, which is −0.3625 hartree, and its plateau lies at −0.6250 hartree. The gap is at most 7.84 meV, whereas $K$ is 7.14 eV. The crossover coupling $\Delta/K$ is therefore at most 0.00110.

At a coupling of 0.01, at least 99.70 per cent of the hole already sits on the reference atom, because $\sigma_\lambda$ grows as $\Delta$ shrinks.

The correlation energy increases with $\Delta$, so the bound encloses it: $E_c$ lies between −0.26250 and −0.26221 hartree. The lower end is −7.143 eV. The kinetic part $T_c$ is at most 7.84 meV.

The initial slope is at least 239 hartree in magnitude. Extending this tangent to $\lambda=1$ would give a correlation energy of $-K^2/(2\Delta)$, at least 120 hartree in magnitude. The bend at $\Delta/K$ replaces that value by the enclosed one: almost the whole integral comes from the plateau, where the two electrons occupy different atoms.